\section*{Gauge origin and the negative-energy branch in hydrogen}

\textbf{Problem.} Use atomic units. A hydrogen atom with a fixed point nucleus at $\mathbf r=0$ has the Dirac Hamiltonian $H=c\,\boldsymbol\alpha\cdot\mathbf p+\beta c^2-1/r$. A uniform field $\mathbf B=B\hat{\mathbf z}$ with gauge origin $\mathbf d=d\,\hat{\mathbf x}$ adds $h_{\mathbf d}=c\,\boldsymbol\alpha\cdot\mathbf A$, where $\mathbf A=\frac12\mathbf B\times(\mathbf r-\mathbf d)$. For the ground state $|0\rangle$ with $m_j=1/2$, the magnetizability $\chi$ is defined by
\begin{equation}
E^{(2)}=-\tfrac12\chi B^2=\sum_{E_n\ne E_0}\frac{|\langle n|h_{\mathbf d}|0\rangle|^2}{E_0-E_n},
\end{equation}
continua included. A model calculation sums the positive-energy branch fully but multiplies the negative-energy terms by an unknown weight $\eta$. Its readings, made for this exercise, are $\chi_0=-0.414$ at $d=0$ and $\chi_1=-0.369$ at $d=D=1$ bohr, with independent standard errors $\sigma=0.002$.

(a) Show that the complete sum is independent of $d$. (b) To leading order in $1/c$, infer $\eta$ and $\rho=\langle r^2\rangle$. (c) Propagate the errors. (d) Would London orbitals permit this inference?

\textbf{Solution.} (a) Since $c\boldsymbol\alpha=i[H,\mathbf r]$,
\begin{equation}
h_{\mathbf d}=h_0-i[H,f],\qquad f=\tfrac12(\mathbf B\times\mathbf d)\cdot\mathbf r .
\end{equation}
Each matrix element changes by $-i(E_n-E_0)f_{n0}$, which cancels the denominator in the added terms. The omitted ground doublet has $f_{n0}=0$ by parity, so closure over both branches gives
\begin{equation}
E^{(2)}(d)-E^{(2)}(0)=i\langle[h_0,f]\rangle-\tfrac12\langle[f,[H,f]]\rangle=0 .
\end{equation}
Both commutators vanish because $h_0$ and $[H,f]=-ic\,\boldsymbol\alpha\cdot\nabla f$ are multiplicative and $f$ is a scalar function.

(b) At leading order $|0\rangle$ is a spherical upper-component spinor. The operator $h_{\mathbf d}$ maps it onto lower components, which span the negative branch, where $E_0-E_n=2c^2$. With $(\boldsymbol\alpha\cdot\mathbf A)^2=A^2$, this branch contributes $\langle A^2\rangle/2$ to the energy, so
\begin{equation}
\chi^-=-\tfrac14\langle(x-d)^2+y^2\rangle=-\frac{\rho}{6}-\frac{d^2}{4}.
\end{equation}
Within the positive branch $h_0$ reduces to $B(L_z+2S_z)/2$, of which $|0\rangle$ is an eigenstate. Hence $\chi^+(0)=0$, and (a) requires $\chi^+=d^2/4$. The model therefore yields
\begin{equation}
\chi^++\eta\chi^-=-\frac{\eta\rho}{6}+(1-\eta)\frac{d^2}{4},
\end{equation}
which is origin independent if and only if $\eta=1$. Inverting the two readings,
\begin{equation}
\eta=1-\frac{4(\chi_1-\chi_0)}{D^2}=0.820,\qquad
\rho=-\frac{6\chi_0}{\eta}=3.03\ \text{bohr}^2 .
\end{equation}

(c) To first order in the errors, with $k=2\rho/(3D^2)=2.02$,
\begin{equation}
\delta\eta=\frac{4}{D^2}(\delta\chi_0-\delta\chi_1),\qquad
\delta\rho=-\frac{6}{\eta}\left[(1+k)\,\delta\chi_0-k\,\delta\chi_1\right].
\end{equation}
Independent errors add in quadrature:
\begin{equation}
\sigma_\eta=\frac{4\sqrt2\,\sigma}{D^2}=0.011,\qquad
\sigma_\rho=\frac{6\sigma}{\eta}\sqrt{(1+k)^2+k^2}=0.05\ \text{bohr}^2 .
\end{equation}
Averaging $\delta\eta\,\delta\rho$ gives the correlation coefficient
\begin{equation}
-\frac{1+2k}{\sqrt{2[(1+k)^2+k^2]}}=-0.98.
\end{equation}
The weight lies 16 standard errors below unity, while $\rho$ agrees within one standard error with the value 3 of the orbital $e^{-r}/\sqrt\pi$. Restoring $\eta=1$ gives, at every origin, $\chi=-\rho/6=-0.505\pm0.009$.

(d) Attach London phases to basis spinors $\phi_\mu$ centred at $\mathbf R_\mu$:
\begin{equation}
\omega_\mu=e^{-\frac i2[\mathbf B\times(\mathbf R_\mu-\mathbf d)]\cdot\mathbf r}\,\phi_\mu .
\end{equation}
Commuting $\mathbf p$ through the phase moves the gauge origin to the centre of the spinor:
\begin{equation}
\langle\omega_\mu|H+h_{\mathbf d}|\omega_\nu\rangle
=\langle\phi_\mu|e^{\frac i2[\mathbf B\times(\mathbf R_\mu-\mathbf R_\nu)]\cdot\mathbf r}\,(H+h_{\mathbf R_\nu})|\phi_\nu\rangle .
\end{equation}
The overlap carries the same phase, so $\mathbf d$ drops out of every matrix element in any finite basis. The two readings would coincide whatever the weight, and $\eta$ could not be separated from $\rho$.